**Eyring shear thinning in a viscous oxide**

The program tests the viscosity law $\eta=\eta_0 s/\sinh s$, where $s=\tau V/(2kT)$, $\tau$ is the shear stress, $V$ is the area of a flow unit times its full jump length, and $\eta_0$ is the zero-stress viscosity. It asserts that the drift from a numerically propagated master equation reproduces this viscosity and the differential viscosity $\eta_0/\cosh s$. Double integrals for diffusion in tilted potentials test the correction for a finite cosine barrier and the extra thinning caused by an off-centre saddle when independent units are split equally between two mirror-image barrier shapes and each unit meets only one of them. For an oxide shell around a silicon cylinder, the program asserts that the stress tensor satisfies force balance and the condition of a stress-free outer surface. With the chosen model parameters, the viscosity is halved at a shear stress of 255 MPa. The pressure on the silicon is 462 MPa, compared with 1500 MPa for a Newtonian oxide of the same zero-stress viscosity. The shell is a steady, purely viscous snapshot with a prescribed oxide speed.

## Numerical check

```python
"""Eyring flow of an oxide: viscosity = eta0 * s / sinh(s).

s = tau*V/(2 k T): scaled shear stress; tau: shear stress; V: area of a flow
unit times its full jump length; eta0 = k T/(V k0 g): zero-stress viscosity;
k0: hop rate in each direction at zero stress; g: jump length / layer spacing.
The law assumes independent aligned hops, a saddle midway between wells and a
barrier that shifts linearly with stress. Tests use a propagated master
equation, diffusion in tilted potentials, and the force balance of an oxide
shell that is pushed outward around a silicon cylinder.
"""
import numpy as np
import sympy as sp
from scipy.constants import k as k_B, h as h_planck, e as q_e
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq


def thinning(s):
    """Viscosity divided by its zero-stress value."""
    return s / np.sinh(s)


# Model parameters in SI units
T = 1273.15
V = 0.3e-27
eta0 = 1.0e13
a, b = 100e-9, 200e-9
v_wall = 0.01e-9
kT = k_B * T
tau_c = 2 * kT / V
rate_c = tau_c / eta0
k0 = kT / (V * eta0)              # jump length equal to layer spacing
barrier = np.log(kT / (h_planck * k0))   # in units of kT


# --- Test: drift of hopping units from the master equation ---
def chain_drift(s, time=1.0, half=60):
    """Mean jumps per unit time, with time measured in 1/k0."""
    n = 2 * half + 1
    up, down = np.exp(s), np.exp(-s)
    W = np.diag(np.full(n - 1, up), -1) + np.diag(np.full(n - 1, down), 1)
    W -= (up + down) * np.eye(n)
    start = np.zeros(n)
    start[half] = 1.0
    p = expm(W * time) @ start
    return (np.arange(n) - half) @ p / time


g_test = 0.8
eta0_test = kT / (V * k0 * g_test)
previous = eta0_test
for s in (0.5, 1.5, 2.5):
    tau = s * tau_c
    eta_chain = tau / (k0 * g_test * chain_drift(s))
    assert abs(eta_chain / (eta0_test * thinning(s)) - 1) < 1e-7
    assert eta_chain < previous
    previous = eta_chain
    ds = 1e-3
    slope = (chain_drift(s + ds) - chain_drift(s - ds)) / (2 * ds)
    eta_diff = tau_c / (k0 * g_test * slope)
    assert abs(eta_diff * np.cosh(s) / eta0_test - 1) < 1e-5

# --- Test: low- and high-stress limits ---
z = sp.symbols("z")
low = sp.series(z / sp.sinh(z), z, 0, 4).removeO()
assert sp.simplify(low - (1 - z**2 / 6)) == 0
assert abs(4.0 / (chain_drift(4.0, 0.2) / 2) / (2 * 4 * np.exp(-4)) - 1) < 1e-3


# --- Test: diffusion over a tilted periodic potential ---
nodes, weights = np.polynomial.legendre.leggauss(400)
y_nodes, y_weights = (nodes + 1) / 2, weights / 2
x_grid = np.arange(400) / 400


def cosine(x):
    return -0.5 * np.cos(2 * np.pi * x)


def skew_raw(x):
    return np.sin(2 * np.pi * x) + 0.2 * np.sin(4 * np.pi * x)


fine = np.arange(200000) / 200000
skew_height = np.ptp(skew_raw(fine))


def skewed(x):
    return skew_raw(x) / skew_height


def velocity(s, E, shape):
    """Mean velocity (arbitrary scale); E is the barrier in kT, period 1."""
    X, Y = x_grid[:, None], y_nodes[None, :]
    integrand = np.exp(E * (shape(X) - shape(X - Y)) - 2 * s * Y)
    return -np.expm1(-2 * s) / (integrand.mean(axis=0) @ y_weights)


def relative_rate(s, E, shape):
    """Odd part of velocity, over linear response, over sinh(s)/s."""
    def odd(u):
        return (velocity(u, E, shape) - velocity(-u, E, shape)) / 2
    small = 1e-3
    return odd(s) / (odd(small) / small) / np.sinh(s)


s_tilt = 2.0
for E in (40.0, 80.0):
    shift = -np.log(relative_rate(s_tilt, E, cosine))
    expected = 2 * s_tilt**2 / (np.pi**2 * E)
    assert abs(shift / expected - 1) < 0.10   # next order is about 1/E

# Off-centre saddle: average over independent units, half for each of two
# mirror-image barrier shapes; each unit meets only one shape
alpha = (fine[np.argmax(skewed(fine))] - fine[np.argmin(skewed(fine))]) % 1
skew_rate = relative_rate(s_tilt, 160.0, skewed)
skew_law = np.cosh((2 * alpha - 1) * s_tilt)
assert abs(skew_rate / skew_law - 1) < 0.015  # finite-barrier correction
assert skew_rate > 1.05


# --- Oxide shell around a silicon cylinder ---
def shell_integral(x_low, x_high):
    return quad(lambda x: np.arcsinh(x) / x, x_low, x_high,
                epsabs=1e-12, epsrel=1e-12)[0]


x_a = 2 * v_wall / a / rate_c
x_b = x_a * (a / b)**2


# Test force balance in Cartesian coordinates; units: a, tau_c, rate_c
def flow(pos):
    return 0.5 * x_a * pos / (pos @ pos)


def stress(pos, d=1e-4):
    grad = np.array([(flow(pos + d * u) - flow(pos - d * u)) / (2 * d)
                     for u in np.eye(2)])
    strain = (grad + grad.T) / 2
    assert abs(np.trace(strain)) < 1e-5
    rate = np.sqrt(2 * np.sum(strain**2))
    s = brentq(lambda u: u - rate * thinning(u), 1e-8, 30)
    radial = -shell_integral(x_b, x_a / (pos @ pos))
    pressure = -radial - np.arcsinh(x_a / (pos @ pos))
    return -pressure * np.eye(2) + 2 * thinning(s) * strain


for radius, angle in ((1.2, 0.4), (1.7, 1.1)):
    point = radius * np.array([np.cos(angle), np.sin(angle)])
    d = 1e-3
    force = sum((stress(point + d * u) - stress(point - d * u))[i] / (2 * d)
                for i, u in enumerate(np.eye(2)))
    assert np.max(np.abs(force)) < 1e-4
outer = stress(np.array([b / a, 0.0]))
assert abs(outer[0, 0]) < 1e-5
inner = stress(np.array([1.0, 0.0]))
P_eyring = tau_c * shell_integral(x_b, x_a)
P_newton = tau_c * (x_a - x_b)
assert abs(-inner[0, 0] * tau_c / P_eyring - 1) < 1e-5

# --- Numbers for the text ---
print(f"Temperature T = {T:.2f} K")
print(f"Thermal energy kT = {kT:.4e} J = {kT / q_e:.5f} eV")
print(f"Volume V = {V * 1e27:.2f} nm^3")
print(f"Zero-stress viscosity eta0 = {eta0:.2e} Pa s")
print(f"Stress scale tau_c = 2kT/V = {tau_c / 1e6:.2f} MPa")
print(f"Rate scale tau_c/eta0 = {rate_c:.4e} 1/s")
print(f"Zero-stress hop rate k0 = {k0:.4e} 1/s")
print(f"Attempt frequency kT/h = {kT / h_planck:.4e} 1/s")
print(f"Barrier = {barrier:.3f} kT = {barrier * kT / q_e:.3f} eV")
s_half = brentq(lambda u: thinning(u) - 0.5, 0.1, 10)
print(f"Half viscosity: s = {s_half:.4f}, "
      f"stress = {s_half * tau_c / 1e6:.1f} MPa")
print("Stress (MPa), s, eta/eta0, eta (Pa s):")
for tau_mpa in (10, 50, 100, 200, 400):
    s = tau_mpa * 1e6 / tau_c
    print(f"  {tau_mpa:4d}  {s:.4f}  {thinning(s):.5f}  "
          f"{eta0 * thinning(s):.4e}")
print(f"Shell radii a = {a * 1e9:.0f} nm, b = {b * 1e9:.0f} nm")
print(f"Outward oxide speed at a = {v_wall * 1e9:.3f} nm/s")
print(f"Scaled rates: x_a = {x_a:.4f}, x_b = {x_b:.4f}")
print("Radius (nm), shear rate (1/s), s, eta/eta0, "
      "stress (MPa), Newtonian stress (MPa):")
for r in (a, (a + b) / 2, b):
    rate = 2 * v_wall * a / r**2
    s = np.arcsinh(rate / rate_c)
    print(f"  {r * 1e9:.0f}  {rate:.4e}  {s:.4f}  {thinning(s):.5f}  "
          f"{s * tau_c / 1e6:.1f}  {eta0 * rate / 1e6:.1f}")
s_a = np.arcsinh(x_a)
print(f"Differential viscosity at a = {eta0 / np.cosh(s_a):.4e} Pa s")
print(f"Pressure on silicon, Eyring = {P_eyring / 1e6:.1f} MPa")
print(f"Pressure on silicon, Newtonian = {P_newton / 1e6:.1f} MPa")
print(f"Pressure ratio Eyring/Newtonian = {P_eyring / P_newton:.4f}")
print(f"Cosine barrier at a: rate / sinh law = "
      f"{relative_rate(s_a, barrier, cosine):.4f}")
print(f"Skewed barrier: saddle fraction = {alpha:.4f}, s = {s_tilt:.1f}, "
      f"barrier = 160 kT")
print(f"  rate / sinh law = {skew_rate:.4f}, cosh factor = {skew_law:.4f}")
print("PASS")
```

Running it gives:

```
Temperature T = 1273.15 K
Thermal energy kT = 1.7578e-20 J = 0.10971 eV
Volume V = 0.30 nm^3
Zero-stress viscosity eta0 = 1.00e+13 Pa s
Stress scale tau_c = 2kT/V = 117.18 MPa
Rate scale tau_c/eta0 = 1.1718e-05 1/s
Zero-stress hop rate k0 = 5.8592e-06 1/s
Attempt frequency kT/h = 2.6528e+13 1/s
Barrier = 42.957 kT = 4.713 eV
Half viscosity: s = 2.1773, stress = 255.1 MPa
Stress (MPa), s, eta/eta0, eta (Pa s):
    10  0.0853  0.99879  9.9879e+12
    50  0.4267  0.97029  9.7029e+12
   100  0.8534  0.88821  8.8821e+12
   200  1.7067  0.64050  6.4050e+12
   400  3.4134  0.22504  2.2504e+12
Shell radii a = 100 nm, b = 200 nm
Outward oxide speed at a = 0.010 nm/s
Scaled rates: x_a = 17.0670, x_b = 4.2668
Radius (nm), shear rate (1/s), s, eta/eta0, stress (MPa), Newtonian stress (MPa):
  100  2.0000e-04  3.5312  0.20690  413.8  2000.0
  150  8.8889e-05  2.7237  0.35907  319.2  888.9
  200  5.0000e-05  2.1575  0.50564  252.8  500.0
Differential viscosity at a = 5.8492e+11 Pa s
Pressure on silicon, Eyring = 461.6 MPa
Pressure on silicon, Newtonian = 1500.0 MPa
Pressure ratio Eyring/Newtonian = 0.3078
Cosine barrier at a: rate / sinh law = 0.9415
Skewed barrier: saddle fraction = 0.3967, s = 2.0, barrier = 160 kT
  rate / sinh law = 1.0806, cosh factor = 1.0865
PASS
```
